# Donor Dissociation Before Beta-Hydride Elimination: Rate Law and Inverse-Order Limit: test program

```python
"""Reversible donor loss before beta-hydride elimination.

Mechanism: A = M(R)L <=> I = M(R) + L, then I -> product.
k1: donor loss (1/s); km: donor recapture (1/(M s)); k2: elimination (1/s).
L: free donor concentration (M); K = k1/km (M).
Result under test: rate = k1*k2*[A]/(km*L + k2), which tends to
K*k2*[A]/L when km*L >> k1 + k2.
The reference side is always the full set of linear or nonlinear balances.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def rate_matrix(k1, km, k2, L, direct=0.0):
    """Time derivative of (A, I) is this matrix times (A, I)."""
    return np.array([[-k1 - direct, km * L], [k1, -km * L - k2]])


def decay_constants(matrix):
    return np.sort(-np.linalg.eigvals(matrix).real)


def slow(matrix):
    return decay_constants(matrix)[0]


def apparent_order(k_of_L, L, h=1e-3):
    """Central difference of ln k with respect to ln L."""
    return np.log(k_of_L(L * np.exp(h)) / k_of_L(L * np.exp(-h))) / (2 * h)


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


k1, km, k2 = 0.01, 1.0e4, 10.0
K = k1 / km
L_cross = k2 / km


def steady(L):
    return k1 * k2 / (km * L + k2)


def exact(L):
    return slow(rate_matrix(k1, km, k2, L))


print(f"k1 = {k1:.3g} 1/s; km = {km:.3g} 1/(M s); k2 = {k2:.3g} 1/s")
print(f"Dissociation constant K = {K*1e3:.3g} mM")
print(f"Crossover donor concentration k2/km = {L_cross*1e3:.3g} mM")
print(f"Inverse-limit coefficient K*k2 = {K*k2*1e3:.3g} mM/s")

# Decay constants and apparent orders. The steady-state approximation has
# relative error below k1/(km*L + k2), at most 0.001 for these parameters.
print("Columns: L (mM), k exact, k steady, k inverse (1/s), order, return prob.")
for L in [1e-5, 1e-4, 1e-3, 1e-2, 2e-2, 1e-1]:
    k_exact, order = exact(L), apparent_order(exact, L)
    back = km * L / (km * L + k2)
    assert close(k_exact, steady(L), 1.1e-3)
    assert abs(order + L / (L + L_cross)) < 1.5e-3
    print(f"{L*1e3:7.2f} {k_exact:.6e} {steady(L):.6e} "
          f"{K*k2/L:.6e} {order:.4f} {back:.4f}")
assert close(exact(10.0), K * k2 / 10.0, 2e-4)
assert close(exact(1e-8), k1, 2e-3)

# Rigorous two-sided bounds, tried on widely different rate constants.
# The slack covers rounding of a small eigenvalue beside a large one.
rng = np.random.default_rng(4)
for a, b, c in 10 ** rng.uniform(-2, 2, size=(300, 3)):
    root = slow(rate_matrix(a, b, c, 1.0))
    assert a * c / (a + b + c) * (1 - 1e-7) < root
    assert root < a * c / (b + c) * (1 + 1e-7)
    assert root < a * (1 + 1e-7)

# Induction period, starting from pure A.
L_ind = 0.02
M_ind = rate_matrix(k1, km, k2, L_ind)
ls, lf = decay_constants(M_ind)
for t in [0.002, 0.005, 0.1]:
    A_t, I_t = expm(M_ind * t) @ np.array([1.0, 0.0])
    formula = k1 * (np.exp(-ls * t) - np.exp(-lf * t)) / (lf - ls)
    assert close(I_t, formula, 1e-7)
assert close(I_t / A_t, k1 / (km * L_ind + k2 - ls), 1e-6)
print(f"At L = {L_ind*1e3:.0f} mM: induction time 1/lf = {1e3/lf:.3f} ms")
print(f"  I/A at t = {t:.1f} s: {I_t/A_t:.5e}; "
      f"steady-state value {k1/(km*L_ind+k2):.5e}")

# Reciprocal plot from exact decay constants.
L_fit = np.linspace(1e-3, 0.1, 12)
slope, intercept = np.polyfit(L_fit, [1 / exact(L) for L in L_fit], 1)
assert close(intercept, 1 / k1, 2e-3)
assert close(slope, 1 / (K * k2), 1e-3)
print(f"Reciprocal plot, L = {L_fit[0]*1e3:.0f} to {L_fit[-1]*1e3:.0f} mM: "
      f"intercept {intercept:.2f} s")
print(f"  slope {slope/1e3:.3f} s/mM; "
      f"intercept/slope {intercept/slope*1e3:.4f} mM")

# Extensive dissociation: k2 << km*L, yet no inverse first order.
k1_big, k2_small, L_big = 1000.0, 1.0, 0.01
K_big = k1_big / km


def extensive(L):
    return slow(rate_matrix(k1_big, km, k2_small, L))


pre_eq = k2_small * K_big / (K_big + L_big)
ss_bad = k1_big * k2_small / (km * L_big + k2_small)
order_big = apparent_order(extensive, L_big)
assert close(extensive(L_big), pre_eq, 2e-3)
assert ss_bad > 5 * extensive(L_big)
assert abs(order_big + L_big / (K_big + L_big)) < 2e-3
print(f"Extensive dissociation: k1 = {k1_big:.0f} 1/s, "
      f"k2 = {k2_small:.0f} 1/s, L = {L_big*1e3:.0f} mM")
print(f"  K = {K_big*1e3:.0f} mM; km*L = {km*L_big:.0f} 1/s")
print(f"  k exact {extensive(L_big):.5f}, pre-equilibrium {pre_eq:.5f}, "
      f"steady state {ss_bad:.5f} 1/s")
print(f"  apparent order {order_big:.4f}")

# Reversible elimination followed by loss of alkene.
kb, kmb, kx, kL = 40.0, 300.0, 100.0, 1000.0


def with_hydride(L, loss):
    """Slow decay constant for A, I and the hydride-alkene complex."""
    return slow(np.array([[-k1, km * L, 0.0],
                          [k1, -km * L - kb, kmb],
                          [0.0, kb, -kmb - loss]]))


k2_eff = kb * kx / (kmb + kx)
L_test = 0.02
k_eff = k1 * k2_eff / (km * L_test + k2_eff)
assert close(with_hydride(L_test, kx), k_eff, 1e-3)
order_free = apparent_order(lambda L: with_hydride(L, kx), L_test)
order_disp = apparent_order(lambda L: with_hydride(L, kL * L), L_test)
expected = -km * kL * L_test / (km * (kmb + kL * L_test) + kb * kL)
assert abs(order_free + L_test / (L_test + k2_eff / km)) < 1e-3
assert abs(order_disp - expected) < 1e-3
print(f"Reversible elimination: kb = {kb:.0f}, kmb = {kmb:.0f}, "
      f"kx = {kx:.0f} 1/s; effective k2 = {k2_eff:.3f} 1/s")
print(f"  L = {L_test*1e3:.0f} mM: k exact {with_hydride(L_test, kx):.6e}, "
      f"k formula {k_eff:.6e} 1/s")
print(f"  order, spontaneous alkene loss: {order_free:.4f}")
print(f"  order, alkene displaced by donor (kL = {kL:.0f} 1/(M s)): "
      f"{order_disp:.4f}")

# A direct elimination path from A.
kd = 1e-4


def with_direct(L):
    return slow(rate_matrix(k1, km, k2, L, kd))


print(f"Direct path kd = {kd:.1e} 1/s; K*k2/kd = {K*k2/kd*1e3:.0f} mM")
for L in [0.01, 0.1, 1.0]:
    order = apparent_order(with_direct, L)
    predicted = -steady(L) / (steady(L) + kd) * L / (L + L_cross)
    assert close(with_direct(L), kd + steady(L), 1e-3)
    assert abs(order - predicted) < 1e-3
    print(f"  L = {L*1e3:.0f} mM: k = {with_direct(L):.5e} 1/s, "
          f"order {order:.4f}")


# Full nonlinear balances with changing free donor.
def time_to_fraction(A0, L0, fraction, product_binds):
    def balances(t, y):
        A, I, L = y
        net_loss = k1 * A - km * I * L
        uptake = k2 * I if product_binds else 0.0
        return [-net_loss, net_loss - k2 * I, net_loss - uptake]

    def reached(t, y):
        return y[0] / A0 - fraction
    reached.terminal = True
    run = solve_ivp(balances, (0, 1e4), [A0, 0.0, L0], method="Radau",
                    events=reached, rtol=1e-8, atol=1e-13)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


def integrated_time(A0, L0, fraction):
    log_term = (k2 + km * (L0 + A0)) * np.log(1 / fraction)
    return (log_term - km * A0 * (1 - fraction)) / (k1 * k2)


A0 = 0.01
print(f"Batch runs with A0 = {A0*1e3:.0f} mM, product does not bind donor:")
for L0 in [0.0, 0.01]:
    times = [time_to_fraction(A0, L0, f, False) for f in (0.5, 0.25)]
    laws = [integrated_time(A0, L0, f) for f in (0.5, 0.25)]
    for numeric, law in zip(times, laws):
        assert close(numeric, law, 2e-3)
    assert times[1] - times[0] > times[0]
    print(f"  L0 = {L0*1e3:.0f} mM: t(1/2) = {times[0]:.1f} s "
          f"(formula {laws[0]:.1f} s)")
    print(f"    t(1/4) = {times[1]:.1f} s (formula {laws[1]:.1f} s); "
          f"second half-life {times[1]-times[0]:.1f} s")
bound = [time_to_fraction(A0, 0.01, f, True) for f in (0.5, 0.25)]
constant_L = np.log(2) / steady(0.01)
assert close(bound[0], constant_L, 2e-3)
assert close(bound[1] - bound[0], constant_L, 2e-3)
print(f"Product binds donor, L0 = 10 mM: half-lives {bound[0]:.1f} s and "
      f"{bound[1]-bound[0]:.1f} s")
print(f"  constant-donor formula: {constant_L:.1f} s")
print("all tests passed")
```

It prints:

```
k1 = 0.01 1/s; km = 1e+04 1/(M s); k2 = 10 1/s
Dissociation constant K = 0.001 mM
Crossover donor concentration k2/km = 1 mM
Inverse-limit coefficient K*k2 = 0.01 mM/s
Columns: L (mM), k exact, k steady, k inverse (1/s), order, return prob.
   0.01 9.900893e-03 9.900990e-03 1.000000e+00 -0.0099 0.0099
   0.10 9.090157e-03 9.090909e-03 1.000000e-01 -0.0910 0.0909
   1.00 4.998750e-03 5.000000e-03 1.000000e-02 -0.5000 0.5000
  10.00 9.090158e-04 9.090909e-04 1.000000e-03 -0.9090 0.9091
  20.00 4.761689e-04 4.761905e-04 5.000000e-04 -0.9523 0.9524
 100.00 9.900893e-05 9.900990e-05 1.000000e-04 -0.9901 0.9901
At L = 20 mM: induction time 1/lf = 4.762 ms
  I/A at t = 0.1 s: 4.76192e-05; steady-state value 4.76190e-05
Reciprocal plot, L = 1 to 100 mM: intercept 100.08 s
  slope 100.000 s/mM; intercept/slope 1.0008 mM
Extensive dissociation: k1 = 1000 1/s, k2 = 1 1/s, L = 10 mM
  K = 100 mM; km*L = 100 1/s
  k exact 0.90902, pre-equilibrium 0.90909, steady state 9.90099 1/s
  apparent order -0.0910
Reversible elimination: kb = 40, kmb = 300, kx = 100 1/s; effective k2 = 10.000 1/s
  L = 20 mM: k exact 4.761673e-04, k formula 4.761905e-04 1/s
  order, spontaneous alkene loss: -0.9523
  order, alkene displaced by donor (kL = 1000 1/(M s)): -0.0617
Direct path kd = 1.0e-04 1/s; K*k2/kd = 100 mM
  L = 10 mM: k = 1.00901e-03 1/s, order -0.8189
  L = 100 mM: k = 1.99008e-04 1/s, order -0.4926
  L = 1000 mM: k = 1.09990e-04 1/s, order -0.0907
Batch runs with A0 = 10 mM, product does not bind donor:
  L0 = 0 mM: t(1/2) = 262.6 s (formula 262.5 s)
    t(1/4) = 775.2 s (formula 774.9 s); second half-life 512.6 s
  L0 = 10 mM: t(1/2) = 955.6 s (formula 955.6 s)
    t(1/4) = 2161.3 s (formula 2161.2 s); second half-life 1205.7 s
Product binds donor, L0 = 10 mM: half-lives 762.5 s and 762.5 s
  constant-donor formula: 762.5 s
all tests passed
```
